Why gold(I) is smaller than silver(I) in two-coordinate phosphine complexes

In the linear ion [Ag(PH3)2]+ a Hartree–Fock calculation puts the silver–phosphorus distance at 259.9 pm. In [Au(PH3)2]+, treated the same way, the gold–phosphorus distance is 243.0 pm. Gold has 32 more electrons than silver and its valence electron sits in 6s instead of 5s, yet its bond is 17 pm shorter.

If a bond length is the sum of two covalent radii, d(M–P) = r(M) + r(P), and r(P) is the same in both complexes, then

r(Au) − r(Ag) = d(Au–P) − d(Ag–P).

The unknown radius of phosphorus cancels, so the shorter bond means a smaller gold. Two causes are at work: the filled 4f shell that gold has and silver lacks, and relativity, which acts on both metals but more strongly on gold.

**1. Two switches**

Each cause can be turned off in a calculation. Relativity is removed by letting the speed of light c go to infinity. The 4f shell is removed together with 14 protons, which leaves a model atom of nuclear charge Z = 65 with gold's outer shells, 5s² 5p⁶ 5d¹⁰ 6s¹, and an empty 4f shell. This is not the element terbium, whose electrons are arranged differently. It is called "no-4f gold" below.

Equations are in Hartree atomic units, where c is about 137. Lengths are quoted in pm and energies in eV. The relativistic calculations use the spin-free X2C Hamiltonian, which keeps the relativistic one-electron terms and drops spin–orbit coupling.

The first quantity to follow is the valence s orbital in the field of the closed-shell ion M+, at Hartree–Fock level. Its energy ε is minus the ionization energy if the core does not relax. Outside the core the electron sees a charge of +1, so it is convenient to write, as for hydrogen,

ε = −1/(2n*²),

which defines an effective quantum number n*. A smaller n* means a deeper level.

**2. The 4f shell without relativity**

Add 14 protons and 14 electrons of type 4f, and let D(r') be the radial density of those electrons, with total integral 14. An electron at radius r gains the attraction −14/r. It is repelled by the 4f charge inside r as if that charge sat at the centre, and by each shell outside r through the constant potential 1/r' of that shell:

ΔV(r) = −14/r + (1/r) ∫₀^r D(r') dr' + ∫_r^∞ D(r')/r' dr'.

Write 14 as the integral of D from 0 to r plus the integral from r to ∞. The part from 0 to r cancels, and

ΔV(r) = −∫_r^∞ D(r') (1/r − 1/r') dr'.

Since r' > r in the integral, the bracket is positive and ΔV is never positive. Outside the 4f shell it vanishes, because there the screening is complete. Inside, part of the added nuclear charge is unscreened. If the 4f electrons all lay at the nucleus there would be no effect at all.

The 6s orbital has inner loops that reach into and below the 4f shell. To first order its energy changes by the average of ΔV over its density, which is negative. This argument gives the sign of the change but not its size. Taken over the 6s orbital of no-4f gold, the average is about −3 eV, four times the change found below. Exchange with the 4f electrons adds only about −0.1 eV, in the same direction, and relaxing 6s with the other shells fixed could only lower the level further. The reduction therefore comes from the response of the other occupied shells to the added charge. The Hartree–Fock calculation includes all of these. With c → ∞ it gives:

no-4f gold: ε = −5.06 eV, mean radius 227.5 pm, n* = 1.640
gold: ε = −5.82 eV, mean radius 199.9 pm, n* = 1.529
silver: ε = −5.83 eV, mean radius 196.8 pm, n* = 1.527

A larger basis changes these values by about 0.01 eV and by up to 0.8 pm, so the last digits are not firm.

Without 4f, the sixth-row atom is much larger than silver, as one expects on going down a group. The 4f shell and its protons remove nearly all of that growth. This is the lanthanide contraction, and in a nonrelativistic world it would leave gold and silver almost equal in size, with gold still slightly larger.

**3. Relativity without a change of shells**

A valence electron is slow over most of its orbit, so it is not obvious that relativity should affect it. The effect comes from its passages close to the nucleus. For an s electron the radial Dirac equations, with large component P and small component Q, are

dP/dr = P/r + [2c + (ε − V)/c] Q,
dQ/dr = −Q/r − [(ε − V)/c] P.

Near the nucleus V = −Z/r, and |ε| is negligible beside it. With a = Z/c and both equations multiplied by r,

r P' = P + (2cr + a) Q,
r Q' = −Q − a P.

The second equation gives P = −(rQ' + Q)/a. Differentiating, P' = −(rQ'' + 2Q')/a. Therefore

rP' − P = −(1/a) [r²Q'' + 2rQ' − rQ' − Q] = −(1/a) [r²Q'' + rQ' − Q].

By the first equation this equals (2cr + a)Q. Multiply by −a, move everything to one side and use 2ca = 2Z:

r²Q'' + rQ' + (2Zr − γ²) Q = 0, with γ² = 1 − Z²/c².

Relativity has entered through one number: γ² stands where the nonrelativistic limit has 1. Set x = √(8Zr). Then r d/dr = (x/2) d/dx, and the equation, multiplied by 4, becomes

x² d²Q/dx² + x dQ/dx + (x² − 4γ²) Q = 0.

This is Bessel's equation of order 2γ. The solution regular at the nucleus is J_2γ(x), which for large x behaves as

Q ∝ x^(−1/2) cos(x − γπ − π/4).

The large component follows from P = −(rQ' + Q)/a, where the derivative term dominates at large x, so P oscillates as sin(x − γπ − π/4). In the nonrelativistic limit γ = 1. The relativistic electron thus leaves the nuclear region with its wave advanced by the phase π(1 − γ).

The outer part of the orbit must absorb this advance. In the potential −1/r the local momentum is p = √(2/r − 1/n*²), and the outer turning point is R = 2n*². Substituting r = R sin²θ gives p = cot θ/n* and dr = 2R sin θ cos θ dθ, so

∫₀^R p dr = (2R/n*) ∫₀^(π/2) cos²θ dθ = πR/(2n*) = πn*.

The true potential in the core is much deeper than −1/r, but there |ε| is small beside it, so the core's contribution to the phase depends only weakly on ε and is treated here as constant. A bound state with a given number of nodes needs a fixed total phase:

(core phase) + πn* = fixed number.

If relativity adds π(1 − γ) to the core phase, n* must fall by

n*(c → ∞) − n*(c) ≈ 1 − γ ≈ Z²/(2c²),

where the last form holds for Z ≪ c. The effect vanishes as c → ∞ and grows roughly as the square of the full nuclear charge. In this approximation it does not depend on how fast the electron moves in its outer orbit.

The self-consistent calculations allow the rule to be judged:

silver: Z/c = 0.343, 1 − γ = 0.061, calculated fall of n* 0.050
no-4f gold: Z/c = 0.474, 1 − γ = 0.120, calculated fall 0.104
gold: Z/c = 0.576, 1 − γ = 0.183, calculated fall 0.174

The rule overestimates the fall by about 5 to 20 percent. It assumes semiclassical outer motion, an unscreened nucleus wherever the phase is gained, and a core that does not itself respond to relativity. It also takes the core phase to be independent of ε. The errors from these assumptions were not separated and may partly cancel, so the close agreement for gold does not confirm each step.

For gold the rule predicts n* = 1.529 − 0.183 = 1.346, hence ε = −13.61 eV/1.346² = −7.51 eV. The calculation gives −7.41 eV (−7.44 eV in a larger basis), against −5.82 eV without relativity. The mean radius of 6s falls from 199.9 to 167.5 pm. For silver's 5s it falls only from 196.8 to 186.5 pm, so with relativity gold's valence orbital is the smaller one.

Leaving out spin–orbit coupling removes no direct effect on a valence s orbital. The spin–orbit term contains the vector product of the gradient of V with the gradient of the orbital. In a spherical atom the gradient of V and the gradient of an s orbital are both radial, so the product is zero. Spin–orbit coupling can still act on the s orbital indirectly, by changing the inner p, d and f shells; this was not computed.

**4. From the orbital to the bond**

An orbital radius is not a bond length. The simplest bond that shows both causes is the hydride MH. Its Hartree–Fock energy was computed at several distances with all electrons present, the deep core orbitals being frozen in the form they have in M+. The minimum of the interpolated energy curve gives these bond lengths:

AgH: 177.1 pm without relativity, 169.2 pm with it
no-4f gold hydride: 209.0 pm without, 191.5 pm with
AuH: 182.7 pm without, 157.6 pm with

Differences below were taken before rounding, so the last digit can be off by one. Tenths of a pm are kept so that the sums can be followed. The model itself is not that accurate: with a different basis that includes f-type polarization functions, and with the core free to relax, the nonrelativistic AuH length changes by about 0.6 pm.

Start with neither cause. No-4f gold hydride is longer than silver hydride by 31.9 pm, the growth expected from an extra shell. Now add the causes in one order.

The 4f shell first: 209.0 − 182.7 = 26.3 pm of lanthanide contraction. Gold hydride is then still 5.6 pm longer than silver hydride.

Relativity next: gold hydride contracts by 25.2 pm and silver hydride by 7.9 pm. Only the excess, 17.3 pm, changes the comparison. The result is 5.6 − 17.3 = −11.7 pm, and gold is now smaller.

In the opposite order, relativity shortens no-4f gold hydride by 17.5 pm and silver hydride by 7.9 pm. The difference falls from 31.9 to 22.3 pm, so relativity alone leaves the sixth-row atom clearly the larger. Adding the 4f shell then contracts the bond by 33.9 pm and takes gold below silver.

Neither cause is sufficient alone in this model. The lanthanide contraction brings gold close to silver, and the stronger relativistic contraction of gold decides the sign.

**5. Why the shares depend on the order**

The lanthanide contraction is 26.3 pm without relativity and 33.9 pm with it. The relativistic contraction is 17.5 pm without 4f and 25.2 pm with it. Both pairs differ by the same coupling, 7.6 pm, because both describe the same four bond lengths.

Section 3, which treats the orbital and not the bond, suggests a reason for its sign. The 4f electrons come with 14 protons, and relativity responds to the full nuclear charge. Raising Z from 65 to 79 raises 1 − γ from 0.120 to 0.183. Part of the relativistic contraction of gold therefore exists because the lanthanides precede it, and this part belongs to neither cause alone.

A symmetric bookkeeping shares the coupling equally. The lanthanide contraction is then (26.3 + 33.9)/2 = 30.1 pm. The relativistic contraction of gold hydride is (17.5 + 25.2)/2, about 21.4 pm, of which 21.4 − 7.9 = 13.5 pm exceeds that of silver. The balance is 31.9 − 30.1 − 13.5 = −11.7 pm. The equal division is a convention; the four bond lengths are not.

By this count the lanthanide contraction is the larger term in the comparison with silver. With the coupling shared equally, it falls just short of cancelling the growth due to the extra shell. The statement that gold is small because of relativity is correct in a limited sense: with the 4f shell already in place, relativity changes the sign of the difference.

**6. Is the shrunken 6s orbital the cause of the short bond?**

The orbital and the bond both contract, but this does not prove that one causes the other. The two can be separated. Take the nonrelativistic wave function of AuH at each distance R, leave it unchanged, and add the average E₁(R) of the difference between the relativistic and nonrelativistic one-electron Hamiltonians. No orbital has been allowed to contract in response to relativity.

The new minimum satisfies E'(R) + E₁'(R) = 0, where E is the nonrelativistic energy. Near the old minimum R₀, E'(R) ≈ k(R − R₀) with force constant k > 0, so for a small shift

R − R₀ ≈ −E₁'(R₀)/k.

The bond shortens if the relativistic energy becomes more negative as the atoms approach, that is, if E₁' > 0. The minimum of the full curve E + E₁ lies at 168.9 pm, compared with 182.7 pm without relativity and 157.6 pm with relativity treated fully. Thus 13.8 of the 25.2 pm appears with unrelaxed orbitals. The share depends on which operator is averaged: keeping only the leading part of the difference, proportional to 1/c², gives a shift of about 20 pm. In both cases more than half of the contraction appears before any orbital has responded.

When the full difference is averaged, the remaining 11.3 pm comes from the response of the orbitals. That response includes the contraction of 6s but also changes in the other shells, and the calculation does not divide it further. Orbital contraction and bond contraction are therefore better seen as two results of the same relativistic terms near the nucleus than as a simple chain of cause and effect.

**7. Back to the phosphines**

For the phosphine complexes the inner electrons were replaced by relativistic effective core potentials. In the hydrides this replacement gives 169.5 pm for AgH and 157.2 pm for AuH, within 0.4 pm of the all-electron values. The P–M–P axis was kept straight, both M–P distances were varied together, and each PH3 group was held fixed with P–H = 141 pm and an M–P–H angle of 117°.

The Hartree–Fock difference in covalent radius is 243.0 − 259.9 = −16.9 pm. A larger basis on the metal and phosphorus, still without f functions, shortens the bonds by an estimated 1.5 pm for silver and 2.1 pm for gold, and the difference becomes −17.4 pm. The estimate interpolates the basis correction between the shortest and longest distance computed.

Electron correlation matters more. Second-order perturbation theory (MP2), in the smaller basis, gives 246.4 pm for Ag–P and 236.0 pm for Au–P. Correlation shortens the silver bond by 13.5 pm and the gold bond by 7.0 pm, so the difference drops to −10.4 pm. The sign survives, but over a third of the Hartree–Fock difference does not. These MP2 values lack the f-type polarization functions that matter for correlating the metal's d electrons. One f shell on the metal shortens both MP2 bonds by about 5 pm, to about 241 and 231 pm, and the difference becomes about −9.5 pm. At Hartree–Fock level it shortens the bonds by about 0.3 and 1.2 pm, and the difference becomes about −18 pm. The MP2 values were not checked with a still larger basis. They support a shorter gold bond and a difference of the order of 10 pm, but not the individual digits.

The separation into causes was made for the hydrides. Hydride and phosphine bonds agree in the sign of the gold–silver difference, and both contractions already appear in the valence orbital of the metal atom. The same two causes are therefore expected in the phosphines, but they were not separated there. The individual contractions in pm should not be carried over, since a phosphine donates a lone pair to M+ whereas hydrogen shares an electron with M.

Real two-coordinate complexes of this kind carry bulky organic groups on phosphorus, which keep further ligands away from the metal. Their crystal structures also show gold smaller than silver, by roughly 10 pm. PH3 is a weaker donor than such phosphines, and the model has no substituents, counter-ions or crystal packing. How far these move the difference was not computed; correlation, the largest omission that was sized, moves it by 6.5 pm, or by about 8 pm with an f shell on the metal. Spin–orbit coupling, relativistic corrections to the electron repulsion and f-type polarization functions are also absent.

The comparison requires the same ligands and the same coordination number on both metals. If silver has two neighbours and gold four, the difference of their bond lengths no longer isolates the difference between the metals, and the argument does not apply.
